In-plane heat conduction in a 100 nm germanium membrane: a lost logarithm

Setup and conventions

I take a suspended film occupying 0 < z < d, with a uniform temperature gradient dT/dx along the film. The phonons are gray and isotropic: one speed v, one bulk mean free path Λ, one heat capacity C per volume. Bulk scattering relaxes them towards the local equilibrium at T(x). The bulk conductivity is then k0 = CvΛ/3. The film conductivity k is the heat flux along x, averaged over the thickness, divided by −dT/dx. I write δ = d/Λ, and μ for the cosine of the angle θ between the phonon velocity and the film normal. A surface reflects a fraction p specularly and the rest diffusely.

For the membrane, d = 100 nm. For k0 I use the compiled bulk value for Ge of 58 W/(m K) (Ioffe Institute, temperature not stated). The mean free path Λ = 200 nm is an assumed parameter, and so is p = 0, fully diffuse surfaces. This gives δ = 0.5. The film conductivities below are therefore results of this model.

WRONG ATTEMPT (the answer in this section is false)

I have two scattering mechanisms, so I add their rates. Bulk scattering has the rate v/Λ. A phonon meets a surface after a distance of about d, so I give boundary scattering the rate v/d:

(W1) k = CvΛ_eff/3
(W2) 1/Λ_eff = 1/Λ + 1/d
(W3) k/k0 = δ/(1 + δ)

For the membrane, (W3) gives k/k0 = 0.333 and k = 19.3 W/(m K). This is the wrong answer.

The symptom

I hold C, v and d fixed and let Λ grow without limit. Since k0 = CvΛ/3, (W3) then approaches a ceiling:

k → Cvd/3.

I can test this ceiling without any rule for adding rates. With no bulk scattering and diffuse surfaces, a phonon at depth z with μ > 0 left the lower surface a path length z/μ ago. It carries the energy distribution belonging to the temperature at its point of departure. Its displacement along x since then is (z/μ) sinθ cosφ, where φ is the azimuth measured from x. The deviation of the energy density per solid angle from local equilibrium is therefore

g = −(C/4π)(dT/dx)(z/μ) sinθ cosφ.

The average of z over the thickness is d/2, and the downward directions contribute equally by symmetry. I multiply g by v sinθ cosφ and integrate over those directions with |μ| > μ0:

k(|μ| > μ0) = (Cvd/4) ∫ from μ0 to 1 of (1 − μ²)/μ dμ
= (Cvd/4)[ln(1/μ0) − (1 − μ0²)/2].

For these directions the flight between surfaces is at most d/μ0, so bulk scattering does drop out as Λ → ∞ at fixed μ0. The directions left out contribute a non-negative amount.

With μ0 = 1/10 the partial sum is already 0.452 Cvd, above the supposed ceiling of Cvd/3. As μ0 → 0 it exceeds every bound. Hence k cannot saturate at fixed d, and (W3) is false. The divergence is logarithmic and comes from phonons travelling nearly parallel to the surfaces.

The faulty line

The faulty line is (W2). It assigns the same boundary rate v/d to every direction. The path back to the last surface is z/μ, which depends on both depth and direction and has no upper bound as μ → 0. A common rate cuts the grazing flights down to a length no greater than d, and with them goes the logarithm. Line (W1) merely passes the error on.

Mended derivation

I go back to the Boltzmann equation in the relaxation-time approximation, to first order in the gradient:

(1) Λμ ∂g/∂z + g = g_b, with g_b = −(C/4π) Λ (dT/dx) sinθ cosφ.

Here g_b is the bulk solution. The factor cosφ makes the integral of g over all directions vanish, so the scattering conserves energy with a temperature that does not depend on z. The same factor makes the deviation in the energy arriving at a surface sum to zero. The diffusely emitted phonons therefore leave with the local equilibrium distribution, g = 0, and no net heat crosses the surface.

For μ > 0 the solution of (1) is

(2) g = g_b [1 − A exp(−z/(Λμ))].

At z = 0 the departing phonons consist of the specular fraction of those arriving:

g(0, μ) = p g(0, −μ).

Reflection symmetry about the midplane gives g(0, −μ) = g(d, μ). With w = exp(−δ/μ), the condition becomes

1 − A = p(1 − Aw),

and therefore

(3) A = (1 − p)/(1 − pw).

Averaging (2) over the thickness gives

(4) mean of g/g_b = 1 − A(μ/δ)(1 − w).

The flux weights each direction by sin²θ cos²φ. In the bulk, the average of this weight over the full sphere is 1/3, which returns k0 = CvΛ/3. After the azimuthal integration the normalised weight on 0 < μ < 1 is (3/2)(1 − μ²). Hence

k/k0 = 1 − (3(1 − p)/(2δ)) ∫ from 0 to 1 of (μ − μ³)(1 − e^(−δ/μ))/(1 − p e^(−δ/μ)) dμ.

Substituting t = 1/μ, with dμ replaced by dt/t² once the limits are reordered, I obtain the Fuchs-Sondheimer result:

(5) k/k0 = 1 − (3(1 − p)/(2δ)) ∫ from 1 to ∞ of (t⁻³ − t⁻⁵)(1 − e^(−δt))/(1 − p e^(−δt)) dt.

For p = 1 the correction vanishes and k = k0.

The two limits

Thick film, δ → ∞: the exponentials vanish for all t ≥ 1, and the integral becomes 1/2 − 1/4 = 1/4. So

(6) k/k0 → 1 − 3(1 − p)/(8δ).

For p = 0 the leading reduction is 3/(8δ), whereas (W3) gives 1/δ. The wrong formula thus overstates the leading surface correction by a factor of 8/3 even in a thick film.

Thin film with p = 0, δ → 0: I call the integral in (5) J(δ). Its value and slope at zero are

J(0) = 0, J′(0) = ∫ from 1 to ∞ of (t⁻² − t⁻⁴) dt = 2/3.

The second derivative contains the logarithm:

J″(δ) = −∫ from 1 to ∞ of (t⁻¹ − t⁻³) e^(−δt) dt = −[ln(1/δ) − γ − 1/2] + O(δ),

where γ is Euler's constant. The first term of the integrand gives ln(1/δ) − γ, and the second gives 1/2. Integrating twice from zero,

J = 2δ/3 − (δ²/2)[ln(1/δ) + 1 − γ] + O(δ³).

In k/k0 = 1 − 3J/(2δ) the linear term of J cancels the leading 1, which leaves

(7) k/k0 = (3δ/4)[ln(1/δ) + 1 − γ] + O(δ²), with 1 − γ = 0.423.

Dividing (7) by the thin limit δ of (W3) gives (3/4)[ln(1/δ) + 1 − γ]. This ratio grows without bound as δ → 0, in agreement with the symptom.

The sign of the error at every thickness

For p = 0 I write s = δ/μ. The factor (4) is then h(s) = 1 − (1 − e^(−s))/s. I claim that

h(s) ≥ s/(s + 2).

Multiplying out, this is equivalent to s(1 + e^(−s)) ≥ 2(1 − e^(−s)), or s/2 ≥ tanh(s/2), which is true for s ≥ 0. In terms of μ the lower bound reads δ/(δ + 2μ), a convex function of μ. The weight (3/2)(1 − μ²) is normalised and gives μ the mean value 3/8. Jensen's inequality then yields

k/k0 ≥ δ/(δ + 3/4) > δ/(δ + 1).

So (W3) is too low for every finite δ > 0. Specularity cannot reverse this: A in (3) decreases as p increases, so k increases with p.

Can another constant length rescue the rule?

I replace d in (W2) by bd with a constant b. The rule becomes

k/k0 = bδ/(1 + bδ).

Matching the thick limit (6) for p = 0 requires b = 8/3. In the thin limit the rule then gives 8δ/3, still without a logarithm. At δ = 0.5 this adjusted rule gives 0.571, above the 0.522 from (5). At δ = 0.01 it gives 0.0260, below the 0.0378 from (5). The error has changed sign. No other constant b helps in the thin limit, because bδ remains proportional to δ while (7) does not.

Size of the error in the membrane

With d = 100 nm, Λ = 200 nm and p = 0, the numbers are:

Wrong, from (W3): k/k0 = 0.333, k = 19.3 W/(m K).
Mended, from (5): k/k0 = 0.522, k = 30.3 W/(m K).

The slip lowers the conductivity by 10.9 W/(m K), which is 36.1 percent of the mended value. At a fixed heat flux along the membrane, the wrong formula would predict a temperature gradient larger by a factor of 1.57.

Since Λ is assumed, I repeat the comparison at the same thickness with other assumed values:

Λ = 50 nm, δ = 2: wrong k/k0 = 0.667, mended 0.819, wrong/mended = 0.814
Λ = 200 nm, δ = 0.5: wrong k/k0 = 0.333, mended 0.522, wrong/mended = 0.639
Λ = 1000 nm, δ = 0.1: wrong k/k0 = 0.0909, mended 0.209, wrong/mended = 0.435
Λ = 10000 nm, δ = 0.01: wrong k/k0 = 0.00990, mended 0.0378, wrong/mended = 0.262

The last column falls from line to line as Λ grows. For the last line, the thin-film law (7) gives 0.0377, against 0.0378 from the full integral. The logarithm that (W2) removed accounts for most of the conductivity there: the term (3δ/4) ln(1/δ) alone is 0.0345.